# Trapped Oxide Charge and Centroid from Two-Polarity Fowler-Nordheim Shifts, part 1

(Sections cited here and not found follow in the second part.)

## Part I. Two voltage shifts and two moments of the charge

### The form fixed by symmetry

Consider an insulating film of thickness $t$ and permittivity $\varepsilon$ between a gate at $x=0$ and silicon at $x=t$. A sheet of charge $Q$ per unit area is trapped at $x$. Suppose that the voltage across the film is adjusted until the electric field at one electrode returns to its value before trapping. The required change of voltage is linear in $Q$, because Poisson's equation is linear. The ratio $Q/\varepsilon$ is a field, so the change must be $Qt/\varepsilon$ times a dimensionless function of $x/t$. The original field does not appear, because it is the same before and after.

Let $\Delta V_+$ be the change when the field at the silicon is restored, and write it as

$$\Delta V_+=-\frac{Qt}{\varepsilon}\,h\!\left(\frac{x}{t}\right). \tag{1}$$

Reflection of the film about its midplane exchanges the electrodes, replaces $x$ by $t-x$, and reverses the sign of the voltage measured from gate to silicon. The change that restores the field at the gate is therefore

$$\Delta V_-=+\frac{Qt}{\varepsilon}\,h\!\left(1-\frac{x}{t}\right). \tag{2}$$

The function $h$ follows from two facts. With the field at the silicon held fixed, moving the sheet by $\delta x$ away from the gate exposes a slice $\delta x$ to a field that differs by $Q/\varepsilon$ from the one it had. The voltage changes by an amount proportional to $\delta x$ and independent of where the sheet was, so $h$ is linear, with unit slope. A sheet lying on the gate leaves the field in the film untouched, so $h(0)=0$. Hence $h(u)=u$. The difference of (2) and (1) is then $Qt/\varepsilon$ wherever the sheet lies, and the ratio of the two shifts gives its position.

Tunnelling supplies the means of holding the field at one electrode fixed. In Fowler-Nordheim injection, electrons tunnel through the part of the barrier next to the injecting electrode. A positive gate draws them from the silicon, and a negative gate drives them out of the gate. A given current then marks a given field at the injector, under a condition found below. The next steps make the argument quantitative for a stack of several layers and an arbitrary charge profile.

### Electrostatics of a layered film

Let $\rho(x)$ be the trapped charge per unit volume, uniform in the plane of the film, and let $\varepsilon(x)$ vary from layer to layer. The field component $F$ and the displacement $D=\varepsilon F$ are positive when they point from gate to silicon. The voltage across the insulator, gate minus silicon, is

$$V=\int_0^t F(x)\,dx=\int_0^t\frac{D(x)}{\varepsilon(x)}\,dx . \tag{3}$$

The measured gate voltage also contains a work-function difference and the potential drops inside the electrodes. The first cancels in a shift. The second is taken as unchanged for now and is estimated in Part II.

Gauss's law, $dD/dx=\rho$, integrates to

$$D(x)=D(0)+\int_0^x\rho(x')\,dx',\qquad D(t)=D(0)+Q, \tag{4}$$

where $Q=\int_0^t\rho\,dx$. It is convenient to measure position by the elastance between the gate and $x$,

$$s(x)=\int_0^x\frac{dx'}{\varepsilon(x')},\qquad S=s(t). \tag{5}$$

The quantity $S$ is the reciprocal of the capacitance per unit area. Putting (4) into (3) gives

$$V=D(0)\,S+\int_0^t\frac{dx}{\varepsilon(x)}\int_0^x\rho(x')\,dx'. \tag{6}$$

The double integral covers the region $0<x'<x<t$. If $x$ is integrated first, at fixed $x'$, it runs from $x'$ to $t$ and gives $S-s(x')$. Therefore

$$V=D(0)\,S+\int_0^t\rho(x)\,[S-s(x)]\,dx . \tag{7}$$

The same voltage can be referred to the silicon side. Substituting $D(0)=D(t)-Q$ from (4), the terms $-QS$ and $+QS$ cancel, which leaves

$$V=D(t)\,S-\int_0^t\rho(x)\,s(x)\,dx . \tag{8}$$

### What a fixed current holds fixed

Take a negative gate, so that $D(0)<0$ and electrons leave the gate. Let $\Phi(x)$ be the height of the insulator's conduction-band edge above the Fermi level of the injector in the absence of a field; it may jump between layers. The potential energy of an electron is $-e$ times the electrostatic potential, and the potential falls by $\int_0^xF\,dx'$ between the gate and $x$. The barrier is thus

$$U(x)=\Phi(x)+e\int_0^x\frac{D(x')}{\varepsilon(x')}\,dx' . \tag{9}$$

It slopes downward because $D$ is negative. An electron of energy $E$, measured from the same Fermi level, leaves the barrier at the exit point where $U=E$. In the WKB approximation its wave decays inside the barrier at the rate $\sqrt{2m(U-E)}/\hbar$, with $m$ the tunnelling mass, and the transmission is the square of the decay factor:

$$T(E)=\exp\left[-\frac{2}{\hbar}\int_{U>E}\sqrt{2m\,(U-E)}\;dx\right]. \tag{10}$$

If no trapped charge lies between the gate and the exit point, $D(x')=D(0)$ over the whole range of (10). There the barrier is $U=\Phi(x)-e|D(0)|\,s(x)$. It contains the displacement at the gate and nothing else about the bias or the trapped charge.

The current sums $T$ over the electrons that strike the barrier. Let $T$ depend on the energy $E$ of motion normal to the film. The particle flux per interval of normal wave number, times that interval, is proportional to $dE/\hbar$. The transverse states contribute $2\pi m_0\,dE_\perp/\hbar^2$ for an emitter of free-electron mass $m_0$, and the integral of the Fermi function over $E_\perp$ is $kT_0\ln(1+e^{-E/kT_0})$ at temperature $T_0$. With two spins and the factor $1/(2\pi)^3$,

$$J=\frac{em_0}{2\pi^2\hbar^3}\int T(E)\;kT_0\ln\!\left(1+e^{-E/kT_0}\right)dE . \tag{11}$$

The opposite current is dropped, since the bias is several volts. Raising $|D(0)|$ lowers the barrier at each $x>0$, and so raises $T(E)$ and $J$. A fixed current therefore means a fixed $D(0)$.

The same reasoning from the other side shows that, for a positive gate, a fixed current means a fixed $D(t)$. The supply of electrons at a silicon surface depends on the surface field, but that field is set by $D(t)$ as well. An image-force term in the barrier is a fixed function of distance from the injector, and it leaves the argument intact.

The result needs four conditions. The trapped charge lies beyond the exit points of the electrons that carry the current, in both polarities. The current is limited by tunnelling at the injector, with no appreciable part carried through traps or by holes. The charge stays in place while the curves are read. It is also uniform in the plane.

### Charge and centroid

Compare each polarity with its own curve before trapping, at the same current. The current chosen for one polarity need not equal that chosen for the other. Define the mean elastance of the charge by $\bar s=Q^{-1}\int\rho s\,dx$. With $D(t)$ fixed in (8) and $D(0)$ fixed in (7), the shifts are

$$\Delta V_+=-Q\,\bar s,\qquad \Delta V_-=Q\,(S-\bar s). \tag{12}$$

Subtracting the first from the second removes $\bar s$:

$$Q=\frac{\Delta V_--\Delta V_+}{S}. \tag{13}$$

The first of (12) then gives $\bar s=-\Delta V_+/Q$, or

$$\bar s=S\,\frac{\Delta V_+}{\Delta V_+-\Delta V_-}. \tag{14}$$

In a single film $s=x/\varepsilon$ and $S=t/\varepsilon$. Dividing numerator and denominator of (14) by $\Delta V_+$ gives the centroid measured from the gate,

$$\bar x=\frac{t}{1-\Delta V_-/\Delta V_+}. \tag{15}$$

The shifts carry their signs. For trapped electrons $Q<0$, so $\Delta V_+>0$ and $\Delta V_-<0$: both curves move to larger magnitude of gate voltage, because the negative charge opposes injection from either side. Equal magnitudes place the centroid at mid-film. A small $\Delta V_+$ places it near the gate, within the condition on the exit points.

In a stack, (14) gives a mean elastance and not yet a position. If all the charge is known to lie in the layer next to the gate, of permittivity $\varepsilon_1$, then $s=x/\varepsilon_1$ at the charge and $\bar x=\varepsilon_1\bar s$. If the charge is shared between layers, the two shifts do not determine the mean position without further information.

Two numbers determine two moments. A narrow sheet and a broad distribution with equal $Q$ and $\bar s$ give equal shifts. If charges of both signs are present, $Q$ is the net charge, and the centroid can fall outside the film. For $Q=0$, (7) and (8) give $\Delta V_+=\Delta V_-=-\int\rho s\,dx$. This is the signature of a dipole layer, and no centroid exists.

Equation (12) contains no current. Under the stated conditions each curve of $\ln J$ against $V$ moves rigidly along the voltage axis. This is the meaning of a parallel shift.

### A worked stack

The example is a transistor-like stack with a metal gate, 20 nm of Al₂O₃, 1 nm of SiO₂ and p-type silicon, with a source of electrons at the silicon surface under positive gate. The parameters are rough typical values. Relative permittivities are 9.0 and 3.9, and tunnelling masses are 0.25 and 0.40 $m_0$, for Al₂O₃ and SiO₂ respectively. Barriers above the injecting Fermi level are 3.0 eV from gate to Al₂O₃, 2.8 eV from silicon to Al₂O₃ and 3.1 eV from silicon to SiO₂. The temperature is 300 K.

Electrons of total density $N=3\times10^{12}$ cm⁻² are trapped in the Al₂O₃. Their volume density falls linearly from a maximum at 7 nm to zero at 13 nm from the gate. With $u=13\text{ nm}-x$, the normalized density is $2u/36$ for $u$ in nm, and the mean of $u$ is $\int_0^6 2u^2\,du/36=4$ nm. The true centroid is therefore at 9 nm.

With $\varepsilon_0$ the vacuum permittivity,

$$\varepsilon_0S=\frac{20}{9.0}+\frac{1}{3.9}=2.479\ \text{nm},\qquad \frac{Q}{\varepsilon_0}=-\frac{eN}{\varepsilon_0}=-0.543\ \text{V/nm}. \tag{16}$$

The currents were computed from (9) to (11). The film was divided into cells 0.02 nm wide, with the WKB integral done in closed form in each cell, and the energy integral was done by the trapezoidal rule. The displacement at the injector was found by a root search at each current, and the voltage by summing the field across the cells. For the curves after trapping, the charge was included in both the barrier and the voltage, so the calculation does not presuppose (12). The voltages before trapping, and the distances from the injector at which an electron at the Fermi level leaves the barrier, are as follows.

| $J$ (A/cm²) | $V_+$ (V) | $V_-$ (V) | Exit from gate (nm) | Exit from Si (nm) |
|---|---|---|---|---|
| $10^{-8}$ | 8.12 | −10.85 | 6.17 | 6.38 |
| $10^{-7}$ | 8.57 | −11.55 | 5.79 | 5.98 |
| $10^{-6}$ | 9.07 | −12.35 | 5.42 | 5.58 |

At $10^{-8}$ A/cm² the exit points lie at $x=6.17$ nm and $x=21-6.38=14.62$ nm. The charge, between 7 and 13 nm, is outside both paths. At all three currents the computed shifts are $\Delta V_+=0.543$ V and $\Delta V_-=-0.803$ V. Equations (13) and (14) return

$$\frac{Q}{\varepsilon_0}=\frac{-0.803-0.543}{2.479}=-0.543\ \text{V/nm},\qquad \bar x=9.0\times\frac{0.543}{0.543}=9.0\ \text{nm}. \tag{17}$$

The charge is $-0.481$ µC/cm², or $3.0\times10^{12}$ electrons/cm². The agreement with the input belongs to this model; it is no measure of the accuracy of a real reading.

### Errors of reading

Let each shift carry an independent error of standard deviation $\sigma$. The two errors add in quadrature in (13), so $\sigma_Q=\sqrt2\,\sigma/S$. For the centroid, differentiate (14):

$$\frac{\partial\bar s}{\partial\Delta V_+}=\frac{-S\,\Delta V_-}{(\Delta V_+-\Delta V_-)^2},\qquad \frac{\partial\bar s}{\partial\Delta V_-}=\frac{S\,\Delta V_+}{(\Delta V_+-\Delta V_-)^2}. \tag{18}$$

To first order in $\sigma$, with all charge in the gate layer,

$$\sigma_x=\varepsilon_1S\,\sigma\,\frac{\sqrt{\Delta V_+^2+\Delta V_-^2}}{(\Delta V_+-\Delta V_-)^2}. \tag{19}$$

For $\sigma=10$ mV the example gives $3.2\times10^{10}$ electrons/cm², about 1% of $N$, and

$$\sigma_x=9.0\times2.479\times0.010\times\frac{0.969}{1.811}=0.12\ \text{nm}. \tag{20}$$

At a fixed profile both shifts scale with $Q$, so $\sigma_x$ varies as $1/|Q|$. A small charge is located poorly even when its shifts are parallel.

## Part II. Charge inside the barrier, and the limits of the method

Position $x$ runs from the gate to the silicon at $t$, $D$ is the displacement toward the silicon, $s(x)$ is the elastance from the gate to $x$, and $S$ is its full value. A positive gate injects electrons from the silicon and gives the shift $\Delta V_+$; a negative gate injects from the gate and gives $\Delta V_-$. If the charge $Q$ lies beyond both tunnelling paths, $Q=(\Delta V_--\Delta V_+)/S$ and $\bar s=-\Delta V_+/Q$, by (13) and (14). The general voltage relations (7) and (8) hold wherever the charge lies. The worked stack has 20 nm of Al₂O₃ on 1 nm of SiO₂, with $\varepsilon_0S=2.479$ nm. Its main charge, $3\times10^{12}$ electrons/cm² centred at 9.0 nm, has $Q/\varepsilon_0=-0.543$ V/nm and gives shifts of 0.543 V and −0.803 V.

When the trapped charge lies beyond both tunnelling paths and tunnelling at the injector limits the current, the two voltage shifts give the net charge and, if it is nonzero, its mean elastance, which fixes the centroid when all the charge is in the gate layer. It remains to find what the method reports when charge lies inside a tunnelling path, and how electrode drops and other effects limit it.
